Question

An Al-Cu line carries current between two W plugs. At the cathode plug the metal runs on for 0.5 µm past the plug, and no current flows in that overhang. Does the overhang lower the steady stress at the plug? Does it halve the stress while the stress builds up, and so make a void nucleate four times later? What would the same overhang do at the anode?

Answer

The overhang lowers the steady cathode stress by the factor L/(L + Lr), where L is the length that carries current and Lr is the overhang. In a long line, a delay close to fourfold needs an extension at least comparable with a length set by the nucleation stress and the current. In the model of Problem 6 your overhang is far shorter than that length. At the anode an extension raises the steady cathode stress. The six problems below derive these statements.

Model and conventions

The x axis points along the electron flow. Electrons enter the line at the cathode plug, x = 0, and leave it at the anode plug, x = L. Each plug is treated as a contact at a single plane. A cathode extension fills −Lr < x < 0, and an anode extension fills L < x < L + La. Both have the same cross-section and the same metal as the active part, and neither carries current. The plugs and the line ends pass no metal atoms.

The stress σ is hydrostatic, positive in tension, and counted from a uniform initial stress, so σ = 0 at t = 0. The alloy is treated as one mobile species with constant diffusivity D, atomic volume Ω and temperature T. A relative loss of atoms raises the stress in proportion, dσ = −B dc/c, with a constant modulus B and c = 1/Ω. A void nucleates when σ at x = 0 reaches a threshold σc, and no void exists before that.

PROBLEM 1. The equation for the stress

The electron wind pushes each atom along +x with a force F in the active part and with no force in the extensions. Find the equation for σ(x,t) and show that the integral of σ over the metal stays zero.

Solution. A stress gradient drives atoms toward higher tension with the force Ω ∂σ/∂x. With the mobility D/(kB T) and the concentration 1/Ω, the atomic flux along +x is

J = (D/(kB T)) (∂σ/∂x + g(x)),

where g = G = F/Ω in the active part and g = 0 in the extensions. G is a stress per length.

Conservation of atoms reads ∂c/∂t = −∂J/∂x. The relation dσ = −BΩ dc turns this into

∂σ/∂t = BΩ ∂J/∂x = κ ∂/∂x (∂σ/∂x + g), with κ = DBΩ/(kB T).

Integrated over all the metal, the right side of ∂σ/∂t = BΩ ∂J/∂x gives BΩ times the difference of J between the two outer ends. Both fluxes vanish there. The integral of σ is therefore constant, and since it starts at zero it stays zero.

PROBLEM 2. The steady cathode stress

Find the steady stress σ0 at x = 0 when both extensions are present. Then treat each extension alone.

Solution. In the steady state J is the same at every x, and it vanishes at the ends, so J = 0 everywhere. The slope of σ is then −G in the active part and zero in the extensions. The stress is continuous, so the profile is

σ = σ0 for −Lr < x < 0,
σ = σ0 − Gx for 0 < x < L,
σ = σ0 − GL for L < x < L + La.

The zero integral from Problem 1 requires

σ0 Lr + σ0 L − GL²/2 + (σ0 − GL) La = 0,

which gives

σ0 = GL (L + 2La) / (2(L + Lr + La)).

The special cases are:

• No extension: σ0 = GL/2.
• Cathode extension alone: σ0 = GL²/(2(L + Lr)). This is GL/2 times L/(L + Lr).
• Anode extension alone: σ0 = GL/2 + GL La/(2(L + La)). This is larger than GL/2.

The signs follow from the balance. A cathode extension adds metal at the highest stress of the profile, so the whole profile must shift down to keep the integral at zero. An anode extension adds metal at the lowest stress, so the profile must shift up.

With a cathode extension alone, the steady stress is halved when Lr = L.

PROBLEM 3. Stress build-up with no extension and with a long one

Let the diffusion length ℓ = √(κt) be much smaller than L, so that the active part can be taken to reach to x → ∞. Find σ(0,t) first for a cathode extension that reaches to x → −∞, then for no extension. Compare the nucleation times.

Solution. With the long extension, g jumps from 0 to G at x = 0, so ∂g/∂x = G δ(x) and

∂σ/∂t = κ ∂²σ/∂x² + κG δ(x).

This is diffusion from a steady point source of strength κG. A unit amount released at x = 0 gives the density 1/√(4πκs) at the same point after a time s. Adding up the releases gives

σ(0,t) = κG ∫₀ᵗ ds/√(4πκs) = G √(κt/π) = Gℓ/√π.

With no extension, J = 0 at x = 0 requires the slope ∂σ/∂x = −G there. Continue σ to negative x as an even function. Its slope then jumps by −2G at x = 0, which is the jump produced by a source of strength 2κG. Hence

σ(0,t) = 2Gℓ/√π.

The long extension halves the stress at equal time.

Setting σ(0,t) = σc gives the nucleation times

no extension: t₀ = πσc²/(4κG²),
long extension: t = πσc²/(κG²) = 4t₀.

The stress grows as √t, so half the stress at equal time means four times the time to equal stress.

The steady stress of Problem 2 need not be the largest one reached. For fixed L and Lr → ∞ it tends to zero, while σ(0,t) at a fixed ℓ ≪ L tends to Gℓ/√π.

PROBLEM 4. An extension of finite length

Keep ℓ ≪ L and let the cathode extension end at x = −Lr. Find σ(0,t), and find how much stress the extension saves compared with no extension.

Solution. In the extension g = 0, so J = 0 at x = −Lr means zero slope there. A second source of strength κG at x = −2Lr makes σ even about x = −Lr and meets this condition. Its distance from x = 0 is 2Lr, which brings the factor exp(−(2Lr)²/(4κs)) = exp(−Lr²/(κs)). Thus

σ(0,t) = κG ∫₀ᵗ [1 + exp(−Lr²/(κs))] / √(4πκs) ds.

With u = Lr/ℓ the integral is

σ(0,t) = Gℓ [ (1 + exp(−u²))/√π − u erfc(u) ].

For u → ∞ this is the long-extension result Gℓ/√π. For u → 0 it is the result without extension, 2Gℓ/√π.

The saving is Δ = 2Gℓ/√π − σ(0,t), or

Δ = Gℓ [ (1 − exp(−u²))/√π + u erfc(u) ].

The bracket vanishes at u = 0 and its derivative with respect to u is erfc(u). Therefore

Δ = Gℓ ∫₀ᵘ erfc(v) dv.

Two bounds follow. Since erfc(v) < 1 for v > 0, Δ < Gℓu = G Lr. Since the integral of erfc from 0 to ∞ is 1/√π, Δ < Gℓ/√π. The second bound is approached when ℓ ≪ Lr, which is the halving of Problem 3. The first is approached when ℓ ≫ Lr: the diffusion length has outgrown the extension, and the saving levels off at G Lr while the stress keeps rising.

PROBLEM 5. The delay of nucleation

Find the ratio t/t₀ of the nucleation times with and without a cathode extension of length Lr, for ℓ ≪ L. When does it come close to 4?

Solution. At nucleation σ(0,t) = σc, so 2Gℓ/√π = σc + Δ. Without the extension the same condition is 2Gℓ/√π = σc. The time goes as ℓ², so

t/t₀ = (1 + Δ/σc)².

The bound Δ < G Lr gives

t/t₀ < (1 + G Lr/σc)².

The bound Δ < Gℓ/√π says that Δ is less than half of σc + Δ, so Δ < σc and t/t₀ < 4.

For the value itself put p = √(t/t₀) and s = G Lr/σc. Then ℓ = √π p σc/(2G) and u = 2s/(√π p), and σ(0,t) = σc becomes

(p/2)(1 + exp(−u²)) − s erfc(u) = 1.

Its root between p = 1 and p = 2 gives

G Lr/σc = 1/2: t/t₀ = 1.93
G Lr/σc = 1: t/t₀ = 2.69
G Lr/σc = 2: t/t₀ = 3.64
G Lr/σc = 4: t/t₀ = 4.00

The ratio tends to 4 when ℓ ≪ Lr at the moment of nucleation. By the bound (1 + G Lr/σc)², a given ratio t/t₀ needs

Lr > (√(t/t₀) − 1) σc/G,

so a ratio close to 4 needs an extension at least comparable with σc/G. Since p < 2, the diffusion length at nucleation is below √π σc/G, and the premise ℓ ≪ L is met if L ≫ √π σc/G.

An anode extension does not enter σ(0,t) in the limit ℓ/L → 0, so in that limit it leaves the nucleation time at t₀.

PROBLEM 6. The overhang beyond the W plug

Apply the results to the overhang Lr = 0.5 µm. The remaining values are assumed parameters of a model line: active length L = 100 µm, driving term G = 10 MPa/µm and threshold σc = 200 MPa. Find the steady cathode stress, the delay of nucleation, and the effect of moving the overhang to the anode.

Solution.

(a) Steady stress. From Problem 2,

no overhang: GL/2 = 500.0 MPa,
overhang at the cathode: GL²/(2(L + Lr)) = 497.5 MPa,
overhang at the anode: 502.5 MPa.

These are the steady stresses the line would approach if no void formed. All three exceed σc, so this model line nucleates a void in each case, and the overhang changes the time at which it does so.

(b) Where the halving ends. When the diffusion length equals the overhang, ℓ = Lr, Problem 4 gives σ(0,t) = 3.07 MPa, against 5.64 MPa without the overhang. The ratio has already risen to 0.545, and the stress is still far below σc.

(c) Delay. Here s = G Lr/σc = 0.0250. The equation of Problem 5 gives

t/t₀ = 1.050,

below the bound (1 + G Lr/σc)² = 1.051. The overhang delays nucleation by 5.0 percent, not by a factor of four. The value of κ cancels in this ratio.

The reason is a comparison of lengths. At nucleation ℓ = 18.2 µm, which is 36 times the overhang. In the long-line limit, Lr = 2σc/G = 40 µm would give the ratio 3.64, and Lr = 4σc/G = 80 µm the ratio 4.00.

(d) Check of the long-line premise. For finite L, the difference between σ and its steady profile obeys the diffusion equation with zero slope at both ends. It therefore expands in the functions cos(k(x + Lr)), with k = nπ/M and M = L + Lr. Starting from σ = 0, the cathode stress is

σ(0,t) = GL²/(2M) − Σ (2G/(M k²)) [cos(k Lr) − (−1)ⁿ] cos(k Lr) exp(−k²ℓ²),

summed over n = 1, 2, 3 and so on. At the ℓ found in (c) the sum gives 200.0 MPa. This agrees with σc to better than one part in a thousand, so the anode end has not changed the result at that level.

(e) Overhang at the anode. It raises the steady cathode stress by GL La/(2(L + La)) = 2.49 MPa for La = 0.5 µm. In the long-line limit used in (c) it gives no delay of nucleation.